# Exciton radius from the diamagnetic shift, tested on two-dimensional hydrogen: a program that tests the result

```python
# RESULT UNDER TEST: a planar s exciton in a perpendicular field B shifts by
#   dE = sigma B^2 + O(B^4),  sigma = e^2 <r^2> / (8 mu),
# so r_rms = sqrt(8 mu sigma) / e for any central attraction V(r).
# For 2D hydrogen this must give r_rms = sqrt(3/8) a, where
#   a = 4 pi eps0 kappa hbar^2 / (mu e^2) is the 3D Bohr radius.
# r: electron-hole separation; mu: reduced mass; kappa: dielectric constant.
# Numerical units: eV, nm, T; masses in kg.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, struve, y0


def check_two_body_reduction():
    """Compare the two-particle and relative Hamiltonians (hbar = 1)."""
    xe, ye, xh, yh, x, y = sp.symbols("xe ye xh yh x y", real=True)
    kx, ky, Kx, Ky = sp.symbols("kx ky Kx Ky", real=True)
    me, mh, q, B = sp.symbols("me mh q B", positive=True)
    M = me + mh
    dx, dy = xe - xh, ye - yh
    X, Y = (me * xe + mh * xh) / M, (me * ye + mh * yh) / M
    phase = ((Kx - q * B * dy / 2) * X + (Ky + q * B * dx / 2) * Y
             + kx * dx + ky * dy)
    psi = sp.exp(sp.I * phase)

    def kinetic(u, v, charge, mass):
        total = 0
        for coord, A in ((u, -B * v / 2), (v, B * u / 2)):
            once = -sp.I * sp.diff(psi, coord) - charge * A * psi
            total += -sp.I * sp.diff(once, coord) - charge * A * once
        return total / (2 * mass)

    full = (kinetic(xe, ye, -q, me) + kinetic(xh, yh, q, mh)).subs(psi, 1)
    phi = sp.exp(sp.I * (kx * x + ky * y))
    inv_mu = 1 / me + 1 / mh
    lz_phi = -sp.I * (x * sp.diff(phi, y) - y * sp.diff(phi, x))
    relative = (-(sp.diff(phi, x, 2) + sp.diff(phi, y, 2)) * inv_mu / 2
                + q * B / 2 * (1 / me - 1 / mh) * lz_phi
                + (q**2 * B**2 * (x**2 + y**2) * inv_mu / 8
                   + (Kx**2 + Ky**2) / (2 * M)
                   + q * B / M * (-Kx * y + Ky * x)) * phi)
    relative = relative.subs(phi, 1).subs({x: dx, y: dy})
    numerator = sp.numer(sp.together(full - relative))
    assert sp.expand(numerator) == 0


check_two_body_reduction()

# Rough typical inputs for monolayer WSe2 encapsulated in hBN.
mass_ratio = 0.20
mu = mass_ratio * sc.m_e
total_mass = 0.80 * sc.m_e
sigma_given = 0.30e-6       # eV / T^2
kappa = 4.5
screening_length = 4.5      # nm
field_max = 60.0            # T
gap = 1.9                   # eV
photon_energy = 1.7         # eV
g_factor = 4.0              # magnitude

kin = sc.hbar**2 / (2 * mu) / sc.e * 1e18          # eV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
field_factor = sc.e / (8 * mu) * 1e-18             # eV / (T^2 nm^2)


def radius_from_shift(sigma, reduced_mass):
    """sigma in eV/T^2, reduced mass in kg, result in nm."""
    return np.sqrt(8 * reduced_mass * sigma / sc.e) * 1e9


def hydrogen_potential(r):
    return -coulomb / (kappa * r)


def keldysh_potential(r):
    z = kappa * r / screening_length
    return -coulomb * np.pi / (2 * screening_length) * (struve(0, z) - y0(z))


class RadialProblem:
    """Orthonormal Laguerre basis, radial measure r dr, angular number m."""

    def __init__(self, potential, m=0, size=32, lam=2.5, points=600):
        t, wt = np.polynomial.legendre.leggauss(points)
        t, wt = (t + 1) / 2, wt / 2
        rmax = 220 / lam
        r = rmax * t**3
        weight = 3 * rmax * t**2 * wt * r
        z, order = lam * r, 2 * m + 1
        basis, slope = [], []
        for n in range(size):
            norm = lam**(m + 1) * np.exp(
                (gammaln(n + 1) - gammaln(n + order + 1)) / 2)
            L = eval_genlaguerre(n, order, z)
            dL = -eval_genlaguerre(n - 1, order + 1, z) if n else 0 * z
            envelope = norm * np.exp(-z / 2)
            basis.append(envelope * r**m * L)
            d = r**m * lam * (dL - L / 2)
            if m:
                d = d + m * r**(m - 1) * L
            slope.append(envelope * d)
        self.basis, slope = np.array(basis), np.array(slope)
        self.r, self.weight = r, weight
        overlap = (self.basis * weight) @ self.basis.T
        assert np.max(abs(overlap - np.eye(size))) < 1e-9
        self.kinetic = kin * ((slope * weight) @ slope.T
                              + (self.basis * weight * m**2 / r**2)
                              @ self.basis.T)
        self.h0 = self.kinetic + (self.basis * weight
                                  * potential(r)) @ self.basis.T
        self.r2 = (self.basis * weight * r**2) @ self.basis.T
        self.energies, self.vectors = eigh(self.h0)
        self.ground = self.vectors[:, 0]

    def mean(self, matrix):
        return self.ground @ matrix @ self.ground

    def shift(self, B):
        h = self.h0 + field_factor * B**2 * self.r2
        return eigh(h, eigvals_only=True)[0] - self.energies[0]


def polarizability(s_problem, p_problem):
    """Energy is -alpha F^2/2 for the perturbation F x; alpha in nm^2/eV."""
    s_wave = s_problem.ground @ s_problem.basis
    p_waves = p_problem.vectors.T @ p_problem.basis
    radial = (p_waves * p_problem.weight * p_problem.r) @ s_wave
    return np.sum(radial**2 / (p_problem.energies - s_problem.energies[0]))


# Two-dimensional hydrogen: extract the radius from field energies alone.
a = 2 * kin * kappa / coulomb
natural_energy = 2 * kin / a**2
hyd = RadialProblem(hydrogen_potential)
hyd_p = RadialProblem(hydrogen_potential, m=1)
assert abs(hyd.energies[0] / (-2 * natural_energy) - 1) < 1e-7
assert abs(hyd.mean(hyd.r2) / (3 * a**2 / 8) - 1) < 1e-7
test_fields = np.linspace(30, 120, 6)
hyd_shifts = np.array([hyd.shift(B) for B in test_fields])
beta = sc.e * test_fields * (a * 1e-9)**2 / sc.hbar
series = np.polyfit(beta**2, hyd_shifts / natural_energy / beta**2, 3)
sigma_hyd = np.polyfit((test_fields / 120)**2,
                       hyd_shifts / test_fields**2, 3)[-1]
r_hyd = radius_from_shift(sigma_hyd, mu)
assert abs(r_hyd / (np.sqrt(3 / 8) * a) - 1) < 1e-5
assert abs(series[-1] / (3 / 64) - 1) < 1e-5
assert abs(series[-2] / (-159 / 65536) - 1) < 2e-3
alpha_hyd = polarizability(hyd, hyd_p) * natural_energy / a**2
assert abs(alpha_hyd / (21 / 128) - 1) < 1e-5

# Non-hydrogenic attraction: the same inversion must recover its radius.
kel = RadialProblem(keldysh_potential)
kel_small = RadialProblem(keldysh_potential, size=22)
kel_p = RadialProblem(keldysh_potential, m=1)
r_kel = np.sqrt(kel.mean(kel.r2))
r_kel_small = np.sqrt(kel_small.mean(kel_small.r2))
assert abs(r_kel - r_kel_small) < 1e-3
assert abs(kel.energies[0] - kel_small.energies[0]) < 1e-4
fields = np.linspace(5, field_max, 12)
kel_shifts = np.array([kel.shift(B) for B in fields])
b2 = (fields / field_max)**2
sigma_one = (b2 @ kel_shifts) / (b2 @ b2) / field_max**2
sigma_two = np.linalg.lstsq(np.column_stack([b2, b2**2]), kel_shifts,
                            rcond=None)[0][0] / field_max**2
r_one = radius_from_shift(sigma_one, mu)
r_two = radius_from_shift(sigma_two, mu)
assert r_one < r_kel
assert abs(r_two - r_kel) < abs(r_one - r_kel)
assert abs(r_two / r_kel - 1) < 5e-3

# Worked inversion and sizes of neglected effects.
r_given = radius_from_shift(sigma_given, mu)
a_equiv = r_given * np.sqrt(8 / 3)
binding_equiv = 4 * kin / a_equiv**2
beta_equiv = sc.e * field_max * (a_equiv * 1e-9)**2 / sc.hbar
quartic_fraction = -(159 / 65536) / (3 / 64) * beta_equiv**2
kel_fraction = kel_shifts[-1] / (field_factor * r_kel**2 * field_max**2) - 1
r_heavy = radius_from_shift(sigma_given, 1.1 * mu)
r_light = radius_from_shift(sigma_given, 0.9 * mu)
tilt_error = np.cos(np.deg2rad(5)) - 1
kinetic_energy = kel.mean(kel.kinetic)
nonparabolic = (1 + 2 * kinetic_energy / gap)**0.25 - 1
photon_k = photon_energy * sc.e / (sc.hbar * sc.c)
motional_field = sc.hbar * photon_k * field_max / total_mass
alpha_kel = polarizability(kel, kel_p)
stark_shift = -0.5 * alpha_kel * (motional_field * 1e-9)**2
zeeman = (g_factor * sc.physical_constants["Bohr magneton in eV/T"][0]
          * field_max / 2)
magnetic_length = np.sqrt(sc.hbar / (sc.e * field_max)) * 1e9
spacing = kel_p.energies[0] - kel.energies[0]
assert abs(stark_shift) < 1e-3 * sigma_given * field_max**2


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("2D HYDROGEN TEST")
show("reduced mass / electron mass", mass_ratio)
show("dielectric constant", kappa)
show("3D Bohr radius a", a, "nm")
show("sigma from field energies", sigma_hyd * 1e6, "ueV/T^2")
show("radius from inversion", r_hyd, "nm", 7)
show("sqrt(3/8) a", np.sqrt(3 / 8) * a, "nm", 7)
show("mean r^2 / a^2", hyd.mean(hyd.r2) / a**2, digits=7)
show("beta^2 coefficient, numerical", series[-1], digits=7)
show("beta^4 coefficient, numerical", series[-2])
show("beta^4 coefficient, formula", -159 / 65536)
show("polarizability, natural units", alpha_hyd, digits=6)
print("WORKED INVERSION, ROUGH WSe2/hBN INPUTS")
show("sigma given", sigma_given * 1e6, "ueV/T^2")
show("rms radius", r_given, "nm", 4)
show("rms radius, converted", r_given * 10, "angstrom", 4)
show("largest field", field_max, "T")
show("quadratic shift there", sigma_given * field_max**2 * 1e3, "meV")
show("magnetic length there", magnetic_length, "nm", 4)
show("equivalent hydrogen a", a_equiv, "nm", 4)
show("equivalent hydrogen binding", binding_equiv * 1e3, "meV", 4)
print("RYTOVA-KELDYSH MODEL")
show("screening length", screening_length, "nm")
show("binding energy", -kel.energies[0] * 1e3, "meV", 4)
show("direct rms radius", r_kel, "nm")
show("radius, B^2 fit", r_one, "nm")
show("radius, B^2 + B^4 fit", r_two, "nm")
show("radius change, basis 22 to 32", r_kel - r_kel_small, "nm", 2)
show("energy change, basis 22 to 32",
     (kel.energies[0] - kel_small.energies[0]) * 1e3, "meV", 2)
print("NEGLECTED EFFECTS")
show("beta at largest field", beta_equiv, digits=3)
show("quartic/quadratic, hydrogen", quartic_fraction * 100, "%", 3)
show("shift deviation, Keldysh", kel_fraction * 100, "%", 3)
show("radius if mass 10% larger", r_heavy, "nm", 4)
show("radius if mass 10% smaller", r_light, "nm", 4)
show("radius error, 5 degree tilt", tilt_error * 100, "%", 2)
show("rough band gap", gap, "eV")
show("relative kinetic energy", kinetic_energy * 1e3, "meV", 3)
show("formula change, nonparabolic mass only", nonparabolic * 100, "%", 2)
show("total mass / electron mass", total_mass / sc.m_e)
show("rough photon energy", photon_energy, "eV")
show("motional electric field", motional_field * 1e-8, "MV/cm", 2)
show("motional Stark shift", stark_shift * 1e6, "ueV", 2)
show("g-factor magnitude", g_factor)
show("one-branch Zeeman shift", zeeman * 1e3, "meV", 3)
show("1s-2p spacing", spacing * 1e3, "meV", 3)
show("thermal energy at 4 K", sc.k * 4 / sc.e * 1e3, "meV", 3)
show("thermal energy at 300 K", sc.k * 300 / sc.e * 1e3, "meV", 3)
print("tests ok")
```

Printed output:

```
2D HYDROGEN TEST
reduced mass / electron mass: 0.2
dielectric constant: 4.5
3D Bohr radius a: 1.1906 nm
sigma from field energies: 0.058439 ueV/T^2
radius from inversion: 0.7291205 nm
sqrt(3/8) a: 0.7291205 nm
mean r^2 / a^2: 0.375
beta^2 coefficient, numerical: 0.046875
beta^4 coefficient, numerical: -0.0024261
beta^4 coefficient, formula: -0.0024261
polarizability, natural units: 0.164062
WORKED INVERSION, ROUGH WSe2/hBN INPUTS
sigma given: 0.3 ueV/T^2
rms radius: 1.652 nm
rms radius, converted: 16.52 angstrom
largest field: 60 T
quadratic shift there: 1.08 meV
magnetic length there: 3.312 nm
equivalent hydrogen a: 2.698 nm
equivalent hydrogen binding: 104.7 meV
RYTOVA-KELDYSH MODEL
screening length: 4.5 nm
binding energy: 161.4 meV
direct rms radius: 1.6799 nm
radius, B^2 fit: 1.6707 nm
radius, B^2 + B^4 fit: 1.6796 nm
radius change, basis 22 to 32: -5.3e-07 nm
energy change, basis 22 to 32: -1.3e-05 meV
NEGLECTED EFFECTS
beta at largest field: 0.663
quartic/quadratic, hydrogen: -2.28 %
shift deviation, Keldysh: -1.41 %
radius if mass 10% larger: 1.733 nm
radius if mass 10% smaller: 1.567 nm
radius error, 5 degree tilt: -0.38 %
rough band gap: 1.9 eV
relative kinetic energy: 80.5 meV
formula change, nonparabolic mass only: 2.1 %
total mass / electron mass: 0.8
rough photon energy: 1.7 eV
motional electric field: 0.00075 MV/cm
motional Stark shift: -0.063 ueV
g-factor magnitude: 4
one-branch Zeeman shift: 6.95 meV
1s-2p spacing: 113 meV
thermal energy at 4 K: 0.345 meV
thermal energy at 300 K: 25.9 meV
tests ok
```
